# Subthreshold Swing Floor from a Conducting Exponential Band Tail: a numerical check

```python
"""Subthreshold swing of a transistor whose exponential band tail conducts.

Result under test (small drain bias, any temperature T):
    S = ln(10) * [ m0*w*(1 + n_band/n_tail) + q*n/Cox ]
and S >= m0*ln(10)*max(kT, w)/q, where
    w      = k*T0, tail width in eV (numerically also in V)
    x      = Fermi level minus band edge, eV
    n_band = density above the edge, n_tail = density below it, cm^-2
    n      = n_band + n_tail
    m0     = body factor without channel charge
    Cox    = gate capacitance per area, F/cm^2
    r      = tail mobility divided by band mobility (1: conducts, 0: immobile)
Parameters are rough values for a cryogenic silicon n-channel transistor.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

kB = c.k / c.e                      # eV/K
LN10 = np.log(10.0)
w = 0.004                           # eV
T0 = w / kB                         # K
m0 = 1.1
mass_t, mass_l = 0.19, 0.92         # silicon masses / electron mass
valleys = 2
oxide_nm = 1.2
width_cm, length_cm = 10e-4, 1e-4
mobility = 500.0                    # cm^2/Vs
n_read = 1e9                        # mobile density at which S is read, cm^-2
Vd = 0.05                           # V

g0 = valleys * mass_t * c.m_e / (np.pi * c.hbar**2) * c.e * 1e-4
eps_ox = 3.9 * c.epsilon_0 * 1e-2   # F/cm
Cox = eps_ox / (oxide_nm * 1e-7)
q_over_C = c.e / Cox                # V cm^2
nodes, weights = np.polynomial.legendre.leggauss(200)
bias_nodes, bias_weights = np.polynomial.legendre.leggauss(24)


def tail(x, T):
    """Tail density by direct energy quadrature."""
    middle = min(x, 0.0)
    total = 0.0
    for lo, hi in ((middle - 40 * w, middle), (middle, 0.0)):
        energy = lo + (hi - lo) * (nodes + 1) / 2
        values = np.exp(energy / w) * expit((x - energy) / (kB * T))
        total += (hi - lo) / 2 * np.dot(weights, values)
    return g0 * total


def band(x, T):
    return g0 * kB * T * np.logaddexp(0.0, x / (kB * T))


def density(x, T, r=1.0):
    return band(x, T) + r * tail(x, T)


def level(target, T, r=1.0):
    """Fermi level at which the mobility-weighted density equals target."""
    return brentq(lambda x: np.log1p(density(x, T, r)) - np.log1p(target),
                  -0.6, 0.1, xtol=1e-14)


def gate_voltage(x, T):
    """Gate voltage up to a constant, from the charge balance."""
    return m0 * x + q_over_C * density(x, T)


def swing(x, T, r=1.0):
    """Derived small-bias swing, mV/decade."""
    n_t = tail(x, T)
    body = m0 + q_over_C * n_t / w
    slope = (1 - r) * g0 * expit(x / (kB * T)) + r * n_t / w
    return 1e3 * LN10 * body * density(x, T, r) / slope


def swing_from_sweep(x, T, r=1.0):
    """Same quantity from a numerical gate sweep."""
    h = 0.002 * min(kB * T, w)
    dV = gate_voltage(x + h, T) - gate_voltage(x - h, T)
    return 1e3 * dV / np.log10(density(x + h, T, r) / density(x - h, T, r))


def local_level(Vg, V, T):
    """Fermi level relative to the edge where the channel potential is V."""
    return brentq(lambda x: gate_voltage(x, T) + m0 * V - Vg,
                  -0.6, 0.1, xtol=1e-14)


def bias_integral(Vg, drain, T):
    """Integral of the density over channel potential, V cm^-2."""
    V = drain * (bias_nodes + 1) / 2
    dens = [density(local_level(Vg, v, T), T) for v in V]
    return drain / 2 * np.dot(bias_weights, dens)


def swing_at_bias(x, drain, T):
    """Derived swing at finite drain bias, mV/decade."""
    xd = local_level(gate_voltage(x, T), drain, T)
    ns, nd = density(x, T), density(xd, T)
    u = xd + (x - xd) * (bias_nodes + 1) / 2
    area = (x - xd) / 2 * np.dot(bias_weights, [density(v, T) for v in u])
    return 1e3 * LN10 * (m0 * area / (ns - nd) + q_over_C * (ns + nd) / 2)


# Band density against its defining integral.
direct = quad(lambda e: g0 * expit((-0.01 - e) / (kB * 40)), 0, 0.2,
              epsabs=0, epsrel=1e-10)[0]
assert abs(direct / band(-0.01, 40) - 1) < 1e-8

# Slope identity and both lower bounds, also with the level inside the band.
for T in (4.2, 20.0, T0, 77.0, 300.0):
    for x in (-0.1, -0.03, -0.005, 0.01):
        h = 0.002 * min(kB * T, w)
        slope = (density(x + h, T) - density(x - h, T)) / (2 * h)
        assert abs(slope * w / tail(x, T) - 1) < 1e-5
        assert slope * max(kB * T, w) <= density(x, T) * (1 + 1e-5)

# Deep limits below, at and above T0.
for a, depth in ((0.3, 6.0), (0.7, 16.0)):
    x, T = -depth * w, a * T0
    predicted = np.sin(np.pi * a) / np.pi * np.exp(-depth * (1 - a) / a)
    assert abs(band(x, T) / tail(x, T) / predicted - 1) < 0.01
assert abs(band(-20 * w, T0) / tail(-20 * w, T0) * 20 - 1) < 1e-6
assert abs(density(-40 * w, 2.5 * T0) / tail(-40 * w, 2.5 * T0) - 2.5) < 1e-5

# Swing formula against numerical gate sweeps, mobile to immobile tail.
for T in (4.2, 20.0, 77.0, 300.0):
    for r in (1.0, 0.01, 0.0):
        x = level(n_read, T, r)
        assert abs(swing_from_sweep(x, T, r) / swing(x, T, r) - 1) < 1e-4

# Finite drain bias: channel solved point by point, channel charge appreciable.
for T in (4.2, T0):
    x = level(1e10, T)
    Vg, h = gate_voltage(x, T), 2e-5
    ratio = bias_integral(Vg + h, Vd, T) / bias_integral(Vg - h, Vd, T)
    assert abs(1e3 * 2 * h / np.log10(ratio) / swing_at_bias(x, Vd, T) - 1) < 1e-4

floor = 1e3 * m0 * w * LN10
assert abs(swing(level(n_read, 4.2), 4.2) / floor - 1) < 0.02
assert swing(level(n_read, 1.0, 0.0), 1.0, 0.0) < 0.3 * floor

print(f"tail width kT0 = {1e3*w:.1f} meV; T0 = {T0:.1f} K")
print(f"body factor m0 = {m0:.2f}")
print(f"masses: transverse {mass_t}, longitudinal {mass_l}; valleys {valleys}")
print(f"band density of states g0 = {g0:.3e} /(eV cm2)")
print(f"oxide {oxide_nm} nm, Cox = {1e6*Cox:.3f} uF/cm2")
print(f"gate width {1e4*width_cm:.0f} um, length {1e4*length_cm:.0f} um")
print(f"mobility {mobility:.0f} cm2/Vs; read density {n_read:.1e} /cm2")
print(f"tail states in total g0*kT0 = {g0*w:.3e} /cm2")
print(f"saturated swing m0*(kT0/q)*ln10 = {floor:.3f} mV/dec")
print(f"channel-charge term at read point = {1e3*LN10*q_over_C*n_read:.3f} mV/dec")
print("Small drain bias, fixed mobile density; S in mV/dec:")
print("T(K)  depth(meV)  nband/ntail  S conducting  S immobile  m0*kT*ln10/q")
temperatures = (1.0, 4.2, 10.0, 20.0, T0, 77.0, 150.0, 300.0)
for T in temperatures:
    x, x_frozen = level(n_read, T), level(n_read, T, 0.0)
    print(f"{T:5.1f} {-1e3*x:8.2f} {band(x, T)/tail(x, T):12.3e}"
          f" {swing(x, T):9.3f} {swing(x_frozen, T, 0.0):9.3f}"
          f" {1e3*m0*kB*T*LN10:9.3f}")

T = 4.2
x = level(n_read, T)
x_im = level(n_read, T, 0.0)
print(f"4.2 K immobile tail: depth {-1e3*x_im:.3f} meV, "
      f"body factor {m0 + q_over_C*tail(x_im, T)/w:.3f}")
print(f"4.2 K, drain {1e3*Vd:.0f} mV: S = {swing_at_bias(x, Vd, T):.3f} mV/dec")
current = c.e * mobility * width_cm / length_cm * bias_integral(
    gate_voltage(x, T), Vd, T)
print(f"4.2 K, drain {1e3*Vd:.0f} mV: current = {1e9*current:.3f} nA")

print("Effects outside the main model:")
for r in (0.1, 0.01):
    print(f"tail mobility ratio {r}: S(4.2 K) = "
          f"{swing(level(n_read, T, r), T, r):.3f} mV/dec")
trap_density = 1e12                 # rough value, /(eV cm^2)
trap_body = q_over_C * trap_density
print(f"traps {trap_density:.0e} /(eV cm2): S(4.2 K) rises by "
      f"{1e3*LN10*w*trap_body:.3f} mV/dec")

offset = 0.03                       # rough upper-valley spacing, eV
upper = 4 * np.sqrt(mass_t * mass_l) / (valleys * mass_t)
shifts = []
for temp in temperatures:
    def both(y, part):
        return part(y, temp) + upper * part(y - offset, temp)
    y = brentq(lambda v: np.log1p(both(v, density)) - np.log1p(n_read),
               -0.5, 0.1, xtol=1e-14)
    s_both = 1e3 * LN10 * (m0 * w * both(y, density) / both(y, tail)
                           + q_over_C * n_read)
    shifts.append(s_both - swing(level(n_read, temp), temp))
largest = int(np.argmax(np.abs(shifts)))
print(f"upper valleys {1e3*offset:.0f} meV higher: largest change of S "
      f"{shifts[largest]:.3f} mV/dec at {temperatures[largest]:.1f} K")

surface = 1.0                       # rough band bending at the edge, V
for temp in (4.2, 300.0):
    bend = surface + level(n_read, temp)
    change = (m0 - 1) * (np.sqrt(surface / bend) - 1) / m0
    print(f"varying depletion capacitance, {temp:.1f} K: S up {100*change:.2f} %")
kappa = np.sqrt(2 * mass_t * c.m_e * (-x) * c.e) / c.hbar
print(f"source-drain tunnelling: log10(transmission) = "
      f"{-2*kappa*length_cm*1e-2/LN10:.0f}")
print(f"carriers under the gate (upper bound, fully conducting tail) = {n_read*width_cm*length_cm:.0f}")
thermal_resistance = 1e5            # assumed, K/W; ballistic phonon limit at 4.2 K is about 2e6
print(f"self-heating at {thermal_resistance:.0e} K/W = "
      f"{current*Vd*thermal_resistance:.1e} K")
print(f"carrier velocity at source = {current/(c.e*n_read*width_cm):.2e} cm/s")
print(f"drain bias / gate length (not the channel field) = {1e-6*Vd/length_cm:.1e} MV/cm")
oxide_field = 2 * (m0 - 1) * Cox * surface / eps_ox
print(f"oxide field for {surface:.0f} V band bending = {1e-6*oxide_field:.2f} MV/cm")
print("OK")
```

Running it gives:

```
tail width kT0 = 4.0 meV; T0 = 46.4 K
body factor m0 = 1.10
masses: transverse 0.19, longitudinal 0.92; valleys 2
band density of states g0 = 1.587e+14 /(eV cm2)
oxide 1.2 nm, Cox = 2.878 uF/cm2
gate width 10 um, length 1 um
mobility 500 cm2/Vs; read density 1.0e+09 /cm2
tail states in total g0*kT0 = 6.350e+11 /cm2
saturated swing m0*(kT0/q)*ln10 = 10.131 mV/dec
channel-charge term at read point = 0.128 mV/dec
Small drain bias, fixed mobile density; S in mV/dec:
T(K)  depth(meV)  nband/ntail  S conducting  S immobile  m0*kT*ln10/q
  1.0    25.82   1.054e-129    10.260     1.945     0.218
  4.2    25.87    5.234e-30    10.260     6.136     0.917
 10.0    26.12    9.331e-12    10.260     8.753     2.183
 20.0    27.12    4.010e-05    10.260     8.620     4.365
 46.4    34.91    1.146e-01    11.420    10.968    10.131
 77.0    52.26    6.670e-01    17.017    17.130    16.806
150.0   103.36    2.232e+00    32.878    32.933    32.740
300.0   219.42    5.464e+00    65.616    65.639    65.479
4.2 K immobile tail: depth 1.463 meV, body factor 7.299
4.2 K, drain 50 mV: S = 10.195 mV/dec
4.2 K, drain 50 mV: current = 3.225 nA
Effects outside the main model:
tail mobility ratio 0.1: S(4.2 K) = 11.413 mV/dec
tail mobility ratio 0.01: S(4.2 K) = 22.952 mV/dec
traps 1e+12 /(eV cm2): S(4.2 K) rises by 0.513 mV/dec
upper valleys 30 meV higher: largest change of S -0.006 mV/dec at 300.0 K
varying depletion capacitance, 4.2 K: S up 0.12 %
varying depletion capacitance, 300.0 K: S up 1.20 %
source-drain tunnelling: log10(transmission) = -312
carriers under the gate (upper bound, fully conducting tail) = 100
self-heating at 1e+05 K/W = 1.6e-05 K
carrier velocity at source = 2.01e+04 cm/s
drain bias / gate length (not the channel field) = 5.0e-04 MV/cm
oxide field for 1 V band bending = 1.67 MV/cm
OK
```
